# Wall-loss probability of radicals from film decay in a deep hole: a program that tests the result

```python
"""Result under test: in a deep cylindrical hole of diameter d, with free-molecular
flight, cosine re-emission and small loss probability s per wall hit, a film
deposited by radicals decays as exp(-z/L), L = d/sqrt(3 s), so s = (d/L)^2/3.
Symbols: z depth, H hole depth, x = z/d, D Knudsen diffusivity, vbar mean speed.
The diffusion result is compared with a kinetic integral equation for the wall flux,
which uses only the geometry of straight flights. Lengths there are in diameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad, solve_bvp
from scipy.linalg import solve_toeplitz
from scipy.optimize import brentq

PI = np.pi


def loss_from_length(length_in_diameters):
    return 1.0 / (3.0 * length_in_diameters**2)


# ---------- averages over one flight, from the cosine law ----------
def flight_average(quantity):
    def integrand(alpha, phi):
        return np.sin(alpha)**2 * np.cos(phi) / PI * quantity(alpha, phi)
    return dblquad(integrand, -PI / 2, PI / 2, 0.0, PI)[0]


norm = flight_average(lambda a, f: 1.0)
mean_path = flight_average(lambda a, f: np.cos(f) / np.sin(a))
mean_square_step = flight_average(lambda a, f: (np.cos(f) / np.tan(a))**2)
assert abs(norm - 1) < 1e-7
assert abs(mean_path - 1) < 1e-7
assert abs(mean_square_step - 2 / 3) < 1e-7
diffusivity_reduced = mean_square_step / (2 * mean_path)   # unit: d * vbar
assert abs(diffusivity_reduced - 1 / 3) < 1e-7


# ---------- kinetic integral equation ----------
def quarter_disc_factor(x):
    """One quarter of the exchange factor between two equal coaxial discs."""
    return 0.25 / (np.sqrt(1 + x * x) + x)**2


def fraction_beyond(x):
    """Probability of an axial step larger than x, from the flight angles."""
    def integrand(phi):
        a = np.arctan(np.cos(phi) / x)
        return np.cos(phi) * (a - np.sin(a) * np.cos(a)) / (2 * PI)
    return quad(integrand, -PI / 2, PI / 2)[0]


for x_test in (0.3, 1.0, 5.0):
    step = 1e-4
    slope = (quarter_disc_factor(x_test - step)
             - quarter_disc_factor(x_test + step)) / (2 * step)
    assert abs(slope - fraction_beyond(x_test)) < 1e-6


def wall_flux(loss, depth, cell=0.1):
    """Flux onto the wall (outside flux = 1); the bottom disc has the same loss."""
    n = int(round(depth / cell))
    edges = cell * np.arange(n + 1)
    q = quarter_disc_factor(cell * np.arange(n + 2))
    exchange = np.empty(n)
    exchange[0] = 2 * (q[1] - q[0] + cell / 2) / cell
    exchange[1:] = (q[:n - 1] - 2 * q[1:n] + q[2:n + 1]) / cell
    from_mouth = -np.diff(quarter_disc_factor(edges)) / cell
    from_bottom = from_mouth[::-1]
    keep = 1 - loss
    column = -keep * exchange
    column[0] += 1
    sol = solve_toeplitz(column, np.column_stack([from_mouth, from_bottom]))
    g_mouth, g_bottom = sol[:, 0], sol[:, 1]
    direct = 4 * quarter_disc_factor(depth)
    bottom_flux = ((direct + 4 * cell * keep * from_bottom @ g_mouth)
                   / (1 - 4 * cell * keep**2 * from_bottom @ g_bottom))
    return edges[:-1] + cell / 2, g_mouth + keep * bottom_flux * g_bottom


def fit_decay(x, flux, low, high):
    use = (x > low) & (x < high)
    slope, intercept = np.polyfit(x[use], np.log(flux[use]), 1)
    return -1 / slope, intercept


# without loss a closed hole must fill to the outside flux everywhere
assert np.max(np.abs(wall_flux(0.0, 20.0)[1] - 1)) < 1e-7

kinetic_lengths = {}
for target in (5, 10, 20, 40):
    x, flux = wall_flux(loss_from_length(target), 10.0 * target)
    kinetic_lengths[target] = fit_decay(x, flux, 0.5 * target, 2.5 * target)[0]
error = {t: abs(v / t - 1) for t, v in kinetic_lengths.items()}
# long flights correct diffusion at relative order (3 pi/16) d/L, 3 % at L = 20 d
assert error[20] < 0.04
assert error[40] < error[5]

# algebraic tail far beyond the exponential range
x, flux = wall_flux(loss_from_length(5), 300.0)
f100, f150 = np.interp([100.0, 150.0], x, flux)
tail_power = np.log(f150 / f100) / np.log(1.5)
tail_excess = f100 / np.exp(-100 / 5)
assert abs(tail_power + 3) < 0.5 and tail_excess > 100
x, flux = wall_flux(loss_from_length(20), 400.0)
fit_length, fit_intercept = fit_decay(x, flux, 10, 50)
ratio = flux / np.exp(fit_intercept - x / fit_length)
doubling_depth = x[np.argmax(ratio > 2)]
assert 100 < doubling_depth < 300

# ---------- worked example ----------
diameter_nm, depth_nm, efold_nm = 100.0, 10000.0, 2000.0
temperature, pressure_torr, mass_u = 400.0, 0.05, 15.0
collision_diameter_nm = 0.4
L_red, H_red = efold_nm / diameter_nm, depth_nm / diameter_nm
s = loss_from_length(L_red)
assert abs(s - 0.00083) < 0.000005
vbar = np.sqrt(8 * const.k * temperature / (PI * mass_u * const.atomic_mass))
D = diffusivity_reduced * diameter_nm * 1e-9 * vbar
lifetime = diameter_nm * 1e-9 / (s * vbar)
# decay length rebuilt from diffusivity and lifetime
assert abs(np.sqrt(D * lifetime) * 1e9 / efold_nm - 1) < 1e-6

x, flux = wall_flux(s, H_red)
hole_length = fit_decay(x, flux, 10, 50)[0]
mouth_efold = np.interp(-flux[0] / np.e, -flux, x)
points = np.array([20.0, 40.0, 60.0, 80.0])
kinetic_profile = np.interp(points, x, flux) / np.interp(10.0, x, flux)
cosh_profile = np.cosh((H_red - points) / L_red) / np.cosh((H_red - 10) / L_red)
# the deviation from the cosh profile stays small and changes sign with depth
assert np.max(np.abs(kinetic_profile / cosh_profile - 1)) < 0.08


# ---------- size of neglected effects ----------
def apparent_loss_ratio(film_nm):
    """Apparent s over true s, read from the e-fold depth below the mouth,
    with the final film taper held fixed (depth in units of L)."""
    def width(t):
        return 1 - 2 * film_nm / diameter_nm * np.exp(-t)

    def equations(t, y):
        return np.vstack([y[1] / width(t)**3, width(t) * y[0]])

    t = np.linspace(0, 12, 200)
    guess = np.vstack([np.exp(-t), -np.exp(-t)])
    sol = solve_bvp(equations, lambda a, b: np.array([a[0] - 1, b[0]]),
                    t, guess, tol=1e-7, max_nodes=20000)
    assert sol.success
    return 1 / brentq(lambda u: sol.sol(u)[0] - np.exp(-1), 0.2, 3)**2


narrowing = {h: apparent_loss_ratio(h) for h in (0.0, 1.0, 2.0)}
assert abs(narrowing[0.0] - 1) < 1e-4
assert narrowing[2.0] > narrowing[1.0] > 1

# a specular bounce in a circular tube repeats the axial step
position, velocity = np.array([0.5, 0.0, 0.0]), np.array([-0.6, 0.5, 0.4])
axial_steps = []
for _ in range(3):
    time = -2 * position[:2] @ velocity[:2] / (velocity[:2] @ velocity[:2])
    position = position + time * velocity
    axial_steps.append(time * velocity[2])
    normal = np.array([position[0], position[1], 0.0]) / 0.5
    velocity = velocity - 2 * (velocity @ normal) * normal
assert np.ptp(axial_steps) < 1e-12
specular = 0.05
runs = np.arange(1, 200)
weights = (1 - specular) * specular**(runs - 1)
specular_factor = (weights @ runs**2) / (weights @ runs)
assert abs(specular_factor - (1 + specular) / (1 - specular)) < 1e-12

pressure = pressure_torr * const.torr
free_path_nm = 1e9 * const.k * temperature / (
    np.sqrt(2) * PI * (collision_diameter_nm * 1e-9)**2 * pressure)
gas_hits = diameter_nm / (s * free_path_nm)
radical_share, recombined_share = 0.01, 0.5

print(f"mean path of a flight: {mean_path:.6f} d")
print(f"mean square axial step: {mean_square_step:.6f} d^2")
print(f"Knudsen diffusivity: {diffusivity_reduced:.6f} d*vbar")
for t, v in kinetic_lengths.items():
    print(f"predicted L = {t} d, kinetic L = {v:.3f} d")
print(f"tail power for L = 5 d, depth 100-150 d: {tail_power:.2f}")
print(f"flux there at 100 d over exp(-20): {tail_excess:.3g}")
print(f"L = 20 d: flux twice fitted exponential at {doubling_depth:.0f} d")
print(f"hole diameter: {diameter_nm:.0f} nm")
print(f"hole depth: {depth_nm:.0f} nm")
print(f"observed e-fold length: {efold_nm:.0f} nm")
print(f"temperature: {temperature:.0f} K")
print(f"pressure: {pressure_torr:.2f} Torr")
print(f"radical mass: {mass_u:.0f} u")
print(f"collision diameter (rough): {collision_diameter_nm:.1f} nm")
print(f"inferred loss probability s: {s:.6f}")
print(f"mean number of wall hits before loss if none escape: {1/s:.0f}")
print(f"s if L is 18 d: {loss_from_length(18):.6f}")
print(f"s if L is 22 d: {loss_from_length(22):.6f}")
print(f"mean speed: {vbar:.1f} m/s")
print(f"Knudsen diffusivity: {D*1e4:.4f} cm^2/s")
print(f"radical lifetime against wall loss if none escape: {lifetime*1e9:.1f} ns")
print(f"this hole, kinetic slope length 10-50 d: {hole_length:.3f} d")
print(f"s inferred from that slope: {loss_from_length(hole_length):.6f}")
print(f"this hole, 1/e depth from mean film in top cell: {mouth_efold:.3f} d")
print(f"s inferred from that depth: {loss_from_length(mouth_efold):.6f}")
print(f"mean wall flux in top cell over outside flux: {flux[0]:.4f}")
for p, k, c in zip(points, kinetic_profile, cosh_profile):
    print(f"flux at {p:.0f} d over 10 d: kinetic {k:.4f}, cosh {c:.4f}")
for h in (1.0, 2.0):
    print(f"mouth film {h:.0f} nm: apparent s / true s = {narrowing[h]:.4f}")
print(f"assumed specular fraction: {specular:.2f}")
print(f"factor on inferred s from it: {specular_factor:.4f}")
print(f"gas mean free path: {free_path_nm:.3g} nm")
print(f"Knudsen number: {free_path_nm/diameter_nm:.3g}")
print(f"gas collisions in a radical lifetime if none escape: {gas_hits:.4f}")
print(f"assumed radical share of gas: {radical_share:.2f}")
print(f"radical-radical collisions per lifetime if none escape: {gas_hits*radical_share:.2g}")
print(f"assumed recombined share of wall loss: {recombined_share:.2f}")
print(f"sticking probability in that case: {s*(1-recombined_share):.6f}")
print("checks complete")
```

Output:

```
mean path of a flight: 1.000000 d
mean square axial step: 0.666667 d^2
Knudsen diffusivity: 0.333333 d*vbar
predicted L = 5 d, kinetic L = 4.942 d
predicted L = 10 d, kinetic L = 9.944 d
predicted L = 20 d, kinetic L = 19.954 d
predicted L = 40 d, kinetic L = 39.976 d
tail power for L = 5 d, depth 100-150 d: -3.19
flux there at 100 d over exp(-20): 5.47e+03
L = 20 d: flux twice fitted exponential at 205 d
hole diameter: 100 nm
hole depth: 10000 nm
observed e-fold length: 2000 nm
temperature: 400 K
pressure: 0.05 Torr
radical mass: 15 u
collision diameter (rough): 0.4 nm
inferred loss probability s: 0.000833
mean number of wall hits before loss if none escape: 1200
s if L is 18 d: 0.001029
s if L is 22 d: 0.000689
mean speed: 751.4 m/s
Knudsen diffusivity: 0.2505 cm^2/s
radical lifetime against wall loss if none escape: 159.7 ns
this hole, kinetic slope length 10-50 d: 20.012 d
s inferred from that slope: 0.000832
this hole, 1/e depth from mean film in top cell: 19.404 d
s inferred from that depth: 0.000885
mean wall flux in top cell over outside flux: 0.9691
flux at 20 d over 10 d: kinetic 0.6030, cosh 0.6067
flux at 40 d over 10 d: kinetic 0.2219, cosh 0.2237
flux at 60 d over 10 d: kinetic 0.0835, cosh 0.0836
flux at 80 d over 10 d: kinetic 0.0349, cosh 0.0343
mouth film 1 nm: apparent s / true s = 1.0437
mouth film 2 nm: apparent s / true s = 1.0908
assumed specular fraction: 0.05
factor on inferred s from it: 1.1053
gas mean free path: 1.17e+06 nm
Knudsen number: 1.17e+04
gas collisions in a radical lifetime if none escape: 0.1030
assumed radical share of gas: 0.01
radical-radical collisions per lifetime if none escape: 0.001
assumed recombined share of wall loss: 0.50
sticking probability in that case: 0.000417
checks complete
```
